# Weyl Mode Counting and Its Failure in Thin Nanosheets: test program

```python
"""
Result under test: number N of hard-wall transverse modes below energy E in a
rectangle of width W and thickness T (one valley, one spin).
With a = W*sqrt(2*m_y*E)/(pi*hbar) and b = T*sqrt(2*m_z*E)/(pi*hbar):
  smooth Weyl law   N_W = pi*a*b/4 - (a+b)/2 + 1/4
  subband formula   N_S = sum_{n<=b} [a*sqrt(1-n^2/b^2) - 1/2]
N_W holds for large a and b, or after sufficient energy smearing; N_S also
holds for a thin sheet, with error at most floor(b)/2.
Energies are in meV, lengths in nm, masses in free-electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, j1

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e21   # hbar^2/2m0, meV nm^2
WIDTH, THICK = 30.0, 5.0
FERMI, TEMP = 60.0, 300.0
KT = const.k * TEMP / const.e * 1e3
M_LONG, M_TRANS = 0.92, 0.19          # rough silicon valley masses
BARRIER, M_OXIDE = 3100.0, 0.5        # rough oxide barrier and mass
ALPHA = 0.5e-3                        # rough nonparabolicity, 1/meV
EPS_SI, EPS_OX = 11.7, 3.9            # rough relative permittivities
# valley pair: masses along channel x, width y, thickness z
VALLEYS = {"Z": (M_TRANS, M_TRANS, M_LONG),
           "X": (M_LONG, M_TRANS, M_TRANS),
           "Y": (M_TRANS, M_LONG, M_TRANS)}


def hard_ladder(mass, length, top):
    """Hard-wall levels, reaching at least up to the energy top."""
    unit = KIN * np.pi**2 / (mass * length**2)
    n = np.arange(1, int(np.sqrt(top / unit)) + 3)
    return unit * n**2


def count_pairs(ladder_y, ladder_z, energy):
    return int(np.count_nonzero(np.add.outer(ladder_y, ladder_z) <= energy))


def count_ellipse(a, b):
    """Brute-force number of positive integer pairs inside the ellipse."""
    m = np.arange(1, int(a) + 2)
    n = np.arange(1, int(b) + 2)
    return count_pairs((m / a)**2, (n / b)**2, 1.0)


def axes(energy, my, mz):
    return (WIDTH * np.sqrt(my * energy / KIN) / np.pi,
            THICK * np.sqrt(mz * energy / KIN) / np.pi)


def weyl(a, b):
    return np.pi * a * b / 4 - (a + b) / 2 + 0.25


def semicircle_sum(b):
    n = np.arange(1, int(b) + 1)
    return float(np.sum(np.sqrt(1 - (n / b)**2)))


def subband(a, b):
    return a * semicircle_sum(b) - int(b) / 2


def exact_modes(energy, my, mz):
    return count_pairs(hard_ladder(my, WIDTH, energy),
                       hard_ladder(mz, THICK, energy), energy)


def grid_levels(link_mass, potential, step, number):
    """Lowest levels of -d/dz (hbar^2/2m) d/dz + V on a uniform grid."""
    c = KIN / (link_mass * step**2)
    return eigh_tridiagonal(c[:-1] + c[1:] + potential, -c[1:-1],
                            eigvals_only=True, select="i",
                            select_range=(0, number - 1))


def soft_level(n, mass, length):
    """Level n of a finite well with oxide walls, by phase matching."""
    def phase(energy):
        k = np.sqrt(mass * energy / KIN)
        kappa = np.sqrt(M_OXIDE * (BARRIER - energy) / KIN)
        return (k * length + 2 * np.arctan(k * M_OXIDE / (mass * kappa))
                - n * np.pi)
    hard = KIN * (n * np.pi / length)**2 / mass
    return brentq(phase, 1e-9, min(hard, BARRIER * (1 - 1e-12)))


def soft_ladder(mass, length, top):
    levels = [soft_level(1, mass, length)]
    while levels[-1] <= top:
        levels.append(soft_level(len(levels) + 1, mass, length))
    return np.array(levels)


# Spectrum: grid Hamiltonian against the hard-wall formula
step = 0.01
nodes = int(round(THICK / step)) - 1
z_grid = step * np.arange(1, nodes + 1) - THICK / 2
for mass in (M_LONG, M_TRANS):
    numeric = grid_levels(np.full(nodes + 1, mass), np.zeros(nodes), step, 3)
    assert np.allclose(numeric, hard_ladder(mass, THICK, 1.0)[0]
                       * np.arange(1, 4)**2, rtol=1e-4)

# Wall deficit: disk integral of the image wave, then integral over depth
k_test, x_test = 1.3, 0.9
image = quad(lambda t: 2 * (k_test * np.cos(t))**2
             * np.cos(2 * k_test * np.sin(t) * x_test),
             -np.pi / 2, np.pi / 2)[0] / (4 * np.pi**2)
assert abs(image - k_test * j1(2 * k_test * x_test)
           / (4 * np.pi * x_test)) < 1e-10
depth = np.linspace(1e-9, 2000.0, 400001)
deficit = trapezoid(k_test * j1(2 * k_test * depth)
                    / (4 * np.pi * depth), depth)
assert abs(deficit / (k_test / (4 * np.pi)) - 1) < 1e-3

# Perimeter coefficient at large energy and fixed shape
coefficients = []
for b_big in (400.3, 450.6, 500.4):
    a_big = 6 * b_big
    coefficients.append((count_ellipse(a_big, b_big)
                         - np.pi * a_big * b_big / 4) / (a_big + b_big))
assert max(abs(c + 0.5) for c in coefficients) < 0.02

# Bouncing-path sum against the direct subband sum
q = np.arange(1, 20001)
for b in (0.87, 1.92, 3.3, 5.6):
    bounce = 0.5 * np.sum(j1(2 * np.pi * q * b) / q)
    assert abs(semicircle_sum(b) - (np.pi * b / 4 - 0.5 + bounce)) < 1e-4
    a = 17.3
    linked = weyl(a, b) + a * bounce + (b - int(b) - 0.5) / 2
    assert abs(linked - subband(a, b)) < 2e-3

# At this b the error of the smooth law grows linearly with the width
a_op, b_op = axes(FERMI, M_TRANS, M_LONG)
slope = 0.5 * np.sum(j1(2 * np.pi * q * b_op) / q)
a_wide = 20000.3
slope_counted = (count_ellipse(a_wide, b_op) - weyl(a_wide, b_op)) / a_wide
assert abs(slope_counted - slope) < 3e-4 and abs(slope) > 3e-3

# Error bound of the subband formula on random rectangles
rng = np.random.default_rng(4)
for _ in range(400):
    a, b = rng.uniform(0.3, 60), rng.uniform(0.3, 9)
    assert abs(count_ellipse(a, b) - subband(a, b)) <= int(b) / 2 + 1e-9

# Boltzmann-weighted count: direct sum, smooth terms, Laplace integral
boltz = {}
for name, (mx, my, mz) in VALLEYS.items():
    ey = hard_ladder(my, WIDTH, 60 * KT)
    ez = hard_ladder(mz, THICK, 60 * KT)
    direct = np.exp(-np.add.outer(ey, ez) / KT).sum()
    sy, sz = ey[0] / KT, ez[0] / KT
    smooth = (np.pi / (4 * np.sqrt(sy * sz))
              - (np.sqrt(np.pi / sy) + np.sqrt(np.pi / sz)) / 4 + 0.25)
    laplace = quad(lambda u: weyl(*axes(u * KT, my, mz)) * np.exp(-u),
                   0, 45, limit=200)[0]
    assert abs(laplace - smooth) < 1e-6
    gap = np.exp(-ez / KT).sum() - 0.5 * (np.sqrt(np.pi / sz) - 1)
    assert abs(gap / (np.sqrt(np.pi / sz) * np.exp(-np.pi**2 / sz)) - 1) < 1e-3
    boltz[name] = (sz, direct, smooth)
assert abs(boltz["Z"][2] / boltz["Z"][1] - 1) < 1e-5
assert boltz["X"][2] / boltz["X"][1] < 0.3

# Finite-wall level: phase matching against the grid Hamiltonian
pad = 2.0
edges = step * np.arange(int(round((THICK + 2 * pad) / step)) + 1)
middle = (edges[:-1] + edges[1:]) / 2
inner = edges[1:-1]
wall_distance = np.minimum(inner - pad, pad + THICK - inner)
wall_v = np.where(wall_distance > step / 4, 0.0, BARRIER)
wall_v[np.abs(wall_distance) < step / 4] = BARRIER / 2
for mass in (M_LONG, M_TRANS):
    link = np.where((middle > pad) & (middle < pad + THICK), mass, M_OXIDE)
    numeric = grid_levels(link, wall_v, step, 1)[0]
    assert abs(numeric / soft_level(1, mass, THICK) - 1) < 2e-3

# Electron density of the model at the temperature of use
k_axis = np.linspace(0, 6, 3001)
line_density = 0.0
for mx, my, mz in VALLEYS.values():
    bottoms = np.add.outer(hard_ladder(my, WIDTH, FERMI + 25 * KT),
                           hard_ladder(mz, THICK, FERMI + 25 * KT)).ravel()
    occupation = expit((FERMI - bottoms[:, None]
                        - KIN * k_axis**2 / mx) / KT)
    line_density += 2 * 2 * trapezoid(occupation, k_axis, axis=1).sum() / np.pi
sheet_density = line_density / WIDTH                       # 1/nm^2
q_over_eps = const.e / (const.epsilon_0 * EPS_SI) * 1e9    # V nm
face_field = q_over_eps * sheet_density / 2                # V/nm
bending = face_field * THICK / 4 * 1e3                     # meV
bend_v = bending * (1 / 3 - (2 * z_grid / THICK)**2)

print(f"Width {WIDTH:.1f} nm, thickness {THICK:.1f} nm")
print(f"Fermi energy {FERMI:.1f} meV, temperature {TEMP:.0f} K, "
      f"kT {KT:.2f} meV")
print(f"Masses: long {M_LONG}, transverse {M_TRANS} m0")
print(f"hbar^2/2m0 = {KIN:.3f} meV nm^2")
totals = np.zeros(8)
for name, (mx, my, mz) in VALLEYS.items():
    a, b = axes(FERMI, my, mz)
    ey, ez = hard_ladder(my, WIDTH, FERMI), hard_ladder(mz, THICK, FERMI)
    exact = exact_modes(FERMI, my, mz)
    area = np.pi * a * b / 4
    # thermal counts
    top = FERMI + 40 * KT
    pairs = np.add.outer(hard_ladder(my, WIDTH, top),
                         hard_ladder(mz, THICK, top))
    thermal = expit((FERMI - pairs) / KT).sum()

    def weighted(energy):
        f = expit((FERMI - energy) / KT)
        return weyl(*axes(energy, my, mz)) * f * (1 - f) / KT
    thermal_weyl = quad(weighted, 0, top, points=[FERMI], limit=300)[0]
    if name == "Z":
        assert abs(thermal - thermal_weyl) < 0.05
    # zero-temperature counts with neglected effects estimated one at a time;
    # the bending is imposed from the flat well's 300 K density, not solved
    # self-consistently, and so overstates the loss of modes at fixed FERMI
    soft = count_pairs(soft_ladder(my, WIDTH, FERMI),
                       soft_ladder(mz, THICK, FERMI), FERMI)
    nonpar = exact_modes(FERMI * (1 + ALPHA * FERMI), my, mz)
    bent_z = grid_levels(np.full(nodes + 1, mz), bend_v, step, 6)
    bent_y = hard_ladder(my, WIDTH, FERMI - min(0.0, bent_z[0]))
    bent = count_pairs(bent_y, bent_z, FERMI)
    totals += 2 * np.array([exact, area, weyl(a, b), subband(a, b),
                            thermal, soft, nonpar, bent])
    # error statistics over energy
    errors = []
    for energy in np.linspace(5, 200, 1951):
        ae, be = axes(energy, my, mz)
        n_true = exact_modes(energy, my, mz)
        errors.append([np.pi * ae * be / 4 - n_true,
                       weyl(ae, be) - n_true, subband(ae, be) - n_true])
    rms = np.sqrt(np.mean(np.array(errors)**2, axis=0))
    assert rms[2] < rms[1] < rms[0]
    print(f"Valley {name}: m_y {my}, m_z {mz} m0; a {a:.3f}, b {b:.3f}")
    print(f"  first levels: width {ey[0]:.3f}, thickness {ez[0]:.2f} meV")
    print(f"  area {area:.3f}, width-side term {-a/2:.3f}, "
          f"thickness-side term {-b/2:.3f}")
    print(f"  modes: exact {exact}, Weyl {weyl(a, b):.3f}, "
          f"subband {subband(a, b):.3f}")
    print(f"  rms error 5-200 meV: area {rms[0]:.2f}, Weyl {rms[1]:.2f}, "
          f"subband {rms[2]:.2f} modes")
    print(f"  thermal modes: exact {thermal:.3f}, Weyl {thermal_weyl:.3f}")
    sz, direct, smooth = boltz[name]
    print(f"  Boltzmann sum: s_z {sz:.3f}, exact {direct:.5f}, "
          f"Weyl {smooth:.5f}")
    print(f"  soft-wall first thickness level "
          f"{soft_level(1, mz, THICK):.2f} meV")
    print(f"  bent-band first thickness level {bent_z[0]:.2f} meV")
    print(f"  modes: soft walls {soft}, nonparabolic {nonpar}, bent {bent}")

print(f"Dead layer 1/k_z, valley Z: {THICK / (np.pi * b_op):.3f} nm per face")
print(f"Thin-sheet error slope, valley Z: {-slope:.4f} (Weyl-exact)/a")
print("Large-energy perimeter coefficients (limit -1/2): "
      + ", ".join(f"{c:.4f}" for c in coefficients))
print(f"Six-valley total: exact {totals[0]:.0f}, area {totals[1]:.2f}, "
      f"Weyl {totals[2]:.2f}, subband {totals[3]:.2f} modes")
quantum = 2 * const.e**2 / const.h * 1e6
print(f"Conductance quantum 2e^2/h = {quantum:.3f} uS")
print(f"Zero-temperature ballistic conductance: exact "
      f"{totals[0] * quantum:.1f}, Weyl {totals[2] * quantum:.1f} uS")
print(f"Six-valley thermal total {totals[4]:.2f} modes")
print(f"Six-valley totals: soft walls {totals[5]:.0f}, "
      f"nonparabolic {totals[6]:.0f}, bent {totals[7]:.0f} modes")
print(f"Oxide barrier {BARRIER / 1000:.1f} eV, oxide mass {M_OXIDE} m0, "
      f"nonparabolicity {ALPHA * 1000:.1f} /eV")
print(f"Relative permittivity: silicon {EPS_SI}, oxide {EPS_OX}")
print(f"Electron density {line_density:.3f} /nm, "
      f"{sheet_density * 1e14:.3e} /cm2")
print(f"Face field: silicon {face_field * 10:.2f}, "
      f"oxide {face_field * 10 * EPS_SI / EPS_OX:.2f} MV/cm")
print(f"Centre-to-face band bending {bending:.1f} meV")
rounded_loss = (1 - np.pi / 4) * THICK**2 / (WIDTH * THICK)
print(f"Area lost with fully rounded edges {100 * rounded_loss:.2f} %")
print("every check passed")
```

Running it gives:

```
Width 30.0 nm, thickness 5.0 nm
Fermi energy 60.0 meV, temperature 300 K, kT 25.85 meV
Masses: long 0.92, transverse 0.19 m0
hbar^2/2m0 = 38.100 meV nm^2
Valley Z: m_y 0.19, m_z 0.92 m0; a 5.224, b 1.916
  first levels: width 2.199, thickness 16.35 meV
  area 7.859, width-side term -2.612, thickness-side term -0.958
  modes: exact 4, Weyl 4.540, subband 3.955
  rms error 5-200 meV: area 4.42, Weyl 0.57, subband 0.35 modes
  thermal modes: exact 5.092, Weyl 5.091
  Boltzmann sum: s_z 0.632, exact 1.55976, Weyl 1.55976
  soft-wall first thickness level 15.29 meV
  bent-band first thickness level 41.25 meV
  modes: soft walls 4, nonparabolic 4, bent 2
Valley X: m_y 0.19, m_z 0.19 m0; a 5.224, b 0.871
  first levels: width 2.199, thickness 79.16 meV
  area 3.572, width-side term -2.612, thickness-side term -0.435
  modes: exact 0, Weyl 0.775, subband 0.000
  rms error 5-200 meV: area 3.52, Weyl 0.70, subband 0.23 modes
  thermal modes: exact 0.934, Weyl 1.115
  Boltzmann sum: s_z 3.062, exact 0.11878, Weyl 0.01635
  soft-wall first thickness level 58.44 meV
  bent-band first thickness level 108.07 meV
  modes: soft walls 0, nonparabolic 0, bent 0
Valley Y: m_y 0.92, m_z 0.19 m0; a 11.494, b 0.871
  first levels: width 0.454, thickness 79.16 meV
  area 7.859, width-side term -5.747, thickness-side term -0.435
  modes: exact 0, Weyl 1.927, subband 0.000
  rms error 5-200 meV: area 7.36, Weyl 1.56, subband 0.23 modes
  thermal modes: exact 2.248, Weyl 2.665
  Boltzmann sum: s_z 3.062, exact 0.28946, Weyl 0.03984
  soft-wall first thickness level 58.44 meV
  bent-band first thickness level 108.07 meV
  modes: soft walls 1, nonparabolic 0, bent 0
Dead layer 1/k_z, valley Z: 0.831 nm per face
Thin-sheet error slope, valley Z: 0.1516 (Weyl-exact)/a
Large-energy perimeter coefficients (limit -1/2): -0.4952, -0.5016, -0.4973
Six-valley total: exact 8, area 38.58, Weyl 14.48, subband 7.91 modes
Conductance quantum 2e^2/h = 77.481 uS
Zero-temperature ballistic conductance: exact 619.8, Weyl 1122.1 uS
Six-valley thermal total 16.55 modes
Six-valley totals: soft walls 10, nonparabolic 8, bent 4 modes
Oxide barrier 3.1 eV, oxide mass 0.5 m0, nonparabolicity 0.5 /eV
Relative permittivity: silicon 11.7, oxide 3.9
Electron density 4.555 /nm, 1.518e+13 /cm2
Face field: silicon 1.17, oxide 3.52 MV/cm
Centre-to-face band bending 146.8 meV
Area lost with fully rounded edges 3.58 %
every check passed
```
